## What symmetry leaves to be computed

A one-loop integral with one external momentum \(p\) and one loop momentum \(q^\mu\) in the numerator must be a vector. The only vector available is \(p^\mu\), so the answer is \(p^\mu\) times a scalar function. With more indices the metric may also appear, and the tensor must be symmetric because \(q^\mu q^\nu\) is. For integrals with two and three propagators this fixes

\[
B^\mu=p^\mu B_1,\qquad B^{\mu\nu}=g^{\mu\nu}B_{00}+p^\mu p^\nu B_{11},
\]
\[
C^\mu=\sum_i p_i^\mu C_i,\qquad C^{\mu\nu}=g^{\mu\nu}C_{00}+\sum_{ij}p_i^\mu p_j^\nu C_{ij},
\]
\[
C^{\mu\nu\rho}=\sum_i\{g\,p_i\}^{\mu\nu\rho}C_{00i}+\sum_{ijl}p_i^\mu p_j^\nu p_l^\rho C_{ijl},
\]

where \(i,j,l\) run over 1, 2 and \(\{g\,p\}^{\mu\nu\rho}=g^{\mu\nu}p^\rho+g^{\mu\rho}p^\nu+g^{\nu\rho}p^\mu\).

A program that evaluates one-loop QED functions, for instance to supply vacuum-polarization or vertex corrections to an electronic-structure calculation, can obtain these coefficients in two ways. It can solve linear systems that reduce them to scalar integrals (Passarino–Veltman reduction), or it can integrate each one over Feynman parameters. The setting discussed here is the choice between the two, and the point at which to switch.

## Conventions and scalar inputs

The metric is \((+,-,-,-)\), \(D=4-2\epsilon\), and

\[
\int_q=\frac{\mu^{2\epsilon}e^{\epsilon\gamma}}{i\pi^{D/2}}\int d^Dq,\qquad
D_0=q^2-m_0^2,\quad D_k=(q+p_k)^2-m_k^2,
\]

with \(+i0\) understood and \(\gamma\) Euler's constant. \(A_0(m)\), \(B_0\) and \(C_0\) are the integrals of \(1/(q^2-m^2)\), \(1/(D_0D_1)\) and \(1/(D_0D_1D_2)\). The bubble \(B\) has \(p_1=p\). I assume that no infrared poles occur, so every \(1/\epsilon\) is ultraviolet.

Rotating \(q^0=iq_4\) gives \(d^Dq=i\,d^Dq_E\) and \(q^2=-q_E^2\). Writing \(1/X^n=\Gamma(n)^{-1}\int_0^\infty dt\,t^{n-1}e^{-tX}\) makes the momentum integral Gaussian, with value \((\pi/t)^{D/2}\). Hence

\[
I_n(\Delta)\equiv\int_\ell\frac1{(\ell^2-\Delta)^n}
=(-1)^n\mu^{2\epsilon}e^{\epsilon\gamma}\frac{\Gamma(n-2+\epsilon)}{\Gamma(n)}\Delta^{2-n-\epsilon}.
\]

With \(\Gamma(\epsilon)=1/\epsilon-\gamma+\dots\), \(\Gamma(-1+\epsilon)=\Gamma(\epsilon)/(\epsilon-1)\) and \(L=\ln(\Delta/\mu^2)\), the cases needed are, up to terms that vanish with \(\epsilon\),

\[
I_1=\Delta\left(\tfrac1\epsilon+1-L\right),\qquad I_2=\tfrac1\epsilon-L,\qquad I_3=-\tfrac1{2\Delta}.
\]

Thus \(A_0(m)=I_1(m^2)\). For several denominators, use one exponential parameter \(t_i\) for each and set \(t_i=tx_i\) with \(\sum x_i=1\). The \(t\) integral gives \(\prod_{i=1}^N E_i^{-1}=\Gamma(N)\int dx\,(\sum x_iE_i)^{-N}\). Completing the square with \(q=\ell-\sum x_ip_i\) yields

\[
B_0=\int_0^1dx\,I_2(\Delta)=\frac1\epsilon-\int_0^1dx\,L,\qquad
C_0=-\int_T\frac{dx_1dx_2}{\Delta},
\]

where \(T\) is the triangle \(x_1,x_2\ge0\), \(x_1+x_2\le1\), \(x_0=1-\sum_i x_i\), and

\[
\Delta=x_0m_0^2+\sum_i x_i(m_i^2-p_i^2)+\Big(\sum_i x_ip_i\Big)^2 .
\]

For the bubble the sums contain one term, with \(x_1=x\).

The same substitution gives the direct route to the tensors. Terms without \(\ell\) in the numerator carry one factor \(-x_i\) per index, so

\[
C_i=\int_T\frac{x_i}{\Delta},\qquad C_{ij}=-\int_T\frac{x_ix_j}{\Delta},\qquad C_{ijl}=\int_T\frac{x_ix_jx_l}{\Delta}.
\]

These are free of ultraviolet poles. For terms with two \(\ell\)'s, the integral of the total derivative \(\partial^\mu[\ell^\nu(\ell^2-\Delta)^{1-n}]\) vanishes, which gives

\[
\int_\ell\frac{\ell^\mu\ell^\nu}{(\ell^2-\Delta)^n}=\frac{g^{\mu\nu}}{2(n-1)}I_{n-1}.
\]

Therefore \(B_{00}=\frac12\int dx\,I_1\), \(C_{00}=\frac12\int_T I_2\) and \(C_{00i}=-\frac12\int_T x_iI_2\). Real quadrature of these formulas applies when \(\Delta>0\) inside the integration region, with more points where \(\Delta\) comes close to zero. Where \(\Delta\) changes sign they need the \(+i0\) continuation, whereas the algebra below is unchanged.

## Reducing the bubble

Reduction rests on rewriting numerators as denominators:

\[
2q\cdot p_k=D_k-D_0-f_k,\qquad f_k=p_k^2-m_k^2+m_0^2,\qquad q^2=D_0+m_0^2 .
\]

Contracting \(B^\mu\) with \(2p_\mu\), the term \(D_1\) leaves \(\int_q1/D_0=A_0(m_0)\), and \(D_0\) leaves \(A_0(m_1)\) after a shift:

\[
2p^2B_1=A_0(m_0)-A_0(m_1)-fB_0 .
\]

At rank two, \(\int_q q^\nu/D_0=0\) by reflection and \(\int_q q^\nu/D_1=-p^\nu A_0(m_1)\) by the shift \(q\to q-p\). Contraction and trace then give

\[
2B_{00}+2p^2B_{11}=A_0(m_1)-fB_1,
\]
\[
DB_{00}+p^2B_{11}=A_0(m_1)+m_0^2B_0 .
\]

The trace contains \(D\) because \(g_{\mu\nu}g^{\mu\nu}=D\). Subtracting half the first equation from the second,

\[
(D-1)B_{00}=X,\qquad X=\tfrac12\left[A_0(m_1)+2m_0^2B_0+fB_1\right].
\]

## Where the rational terms come from

Since \(D-1=3-2\epsilon\), the division must be expanded before \(\epsilon\to0\). For any nonzero integer \(n\) and \(X=X_{-1}/\epsilon+X_0\),

\[
\frac{X}{n-2\epsilon}=\frac{X_{-1}}{n\,\epsilon}+\frac{X_0}{n}+\frac{2X_{-1}}{n^2}+O(\epsilon).
\]

The last finite term is the rational term. No coefficient in the reduction contains \(1/\epsilon\), so the \(O(\epsilon)\) parts of the scalar integrals are not needed.

For the bubble, \(A_0(m)\) has pole \(m^2\) and \(B_0\) has pole 1, so \(B_1\) has pole \((m_0^2-m_1^2-f)/(2p^2)=-\frac12\). Then \(X_{-1}=\frac34(m_0^2+m_1^2)-\frac14p^2\), and the rational term is

\[
\frac{2X_{-1}}9=\frac16\left(m_0^2+m_1^2-\frac{p^2}3\right).
\]

## Reducing the triangle

Removing one denominator from a triangle leaves a bubble. Let \(B_0^{(k)}\) be the scalar bubble with \(D_k\) removed, and let \(V_j^{(k)}\) and \(T_{jl}^{(k)}\) be its vector and tensor coefficients in the basis \(p_1,p_2\). With \(D_1\) removed only \(p_2\) occurs: \(V_2^{(1)}\) and \(T_{22}^{(1)}\) are the ordinary \(B_1\) and \(B_{11}\) for \((p_2^2;m_0,m_2)\), and other components vanish. With \(D_2\) removed only \(p_1\) occurs, with arguments \((p_1^2;m_0,m_1)\).

With \(D_0\) removed, shift \(q\to q-p_1\). The bubble then has momentum \(r=p_2-p_1\) and masses \(m_1,m_2\); call its functions \(b_0,b_1,b_{11}\). The vector is \(rb_1-p_1b_0\), and the part of the tensor without the metric is \(rr\,b_{11}-(rp_1+p_1r)b_1+p_1p_1b_0\). Reading off coefficients,

\[
V_1^{(0)}=-(b_0+b_1),\qquad V_2^{(0)}=b_1,
\]
\[
T_{11}^{(0)}=b_{11}+2b_1+b_0,\quad T_{12}^{(0)}=-b_{11}-b_1,\quad T_{22}^{(0)}=b_{11}.
\]

Two sums are useful: \(\sum_jV_j^{(0)}=-b_0\) and \(\sum_kT_{kl}^{(0)}=-V_l^{(0)}\).

**Rank one.** Define the Gram matrix \(G_{ij}=2p_i\cdot p_j\). Contracting with \(2p_k\) gives

\[
\sum_iG_{ki}C_i=R_k=B_0^{(k)}-B_0^{(0)}-f_kC_0 .
\]

**Rank two.** The same contraction of \(C^{\mu\nu}\) produces \(2p_k^\nu C_{00}\) from the metric. Comparing coefficients of \(p_j^\nu\),

\[
\sum_iG_{ki}C_{ij}=S_{kj}-2\delta_{kj}C_{00},\qquad
S_{kj}=V_j^{(k)}-V_j^{(0)}-f_kC_j .
\]

The trace is \(DC_{00}+\sum_{ij} p_i\cdot p_jC_{ij}=b_0+m_0^2C_0\). Its second term is \(\frac12\sum_{ki}G_{ki}C_{ik}=\frac12\sum_kS_{kk}-2C_{00}\). Because \(V_k^{(k)}=0\), \(\sum_kS_{kk}=b_0-\sum_kf_kC_k\). Hence

\[
(D-2)C_{00}=\tfrac12b_0+m_0^2C_0+\tfrac12\sum_kf_kC_k .
\]

The right side has pole \(\frac12\), and \(n=2\), so \(C_{00}\) has pole \(\frac14\) and rational term \(\frac14\).

**Rank three.** Contracting the metric structure gives \(2(p_k^\nu p_i^\rho+p_k^\rho p_i^\nu)+G_{ki}g^{\nu\rho}\). Coefficients of \(p_j^\nu p_l^\rho\) yield

\[
\sum_iG_{ki}C_{ijl}=S_{kjl}-2\delta_{kj}C_{00l}-2\delta_{kl}C_{00j},
\]
\[
S_{kjl}=T_{jl}^{(k)}-T_{jl}^{(0)}-f_kC_{jl}.
\]

The trace over \(\mu\nu\) of \(\{g\,p_l\}\) is \((D+2)p_l^\rho\), so

\[
(D+2)C_{00l}+\tfrac12\sum_{ki}G_{ki}C_{ikl}=V_l^{(0)}+m_0^2C_l .
\]

The linear system turns the second term into \(\frac12\sum_kS_{kkl}-3C_{00l}\), and \(\sum_kS_{kkl}=V_l^{(0)}-\sum_kf_kC_{kl}\). Therefore

\[
(D-1)C_{00l}=\tfrac12V_l^{(0)}+m_0^2C_l+\tfrac12\sum_kf_kC_{kl}.
\]

Both \(V_l^{(0)}\) have pole \(-\frac12\), so the right side has pole \(-\frac14\). With \(n=3\), \(C_{00l}\) has pole \(-\frac1{12}\) and rational term \(-\frac1{18}\).

## A worked triangle

Take masses 1, 2, 3 GeV, \(\mu=2\) GeV, and spacelike momenta with Euclidean components \(p_1=(2,0)\), \(p_2=(-1,2)\) GeV. Then \(p_1^2=-4\), \(p_2^2=-5\), \((p_2-p_1)^2=-13\) GeV², \(f=(-7,-13)\) GeV², and

\[
G=\begin{pmatrix}-8&4\\4&-10\end{pmatrix}\text{GeV}^2,\qquad
G^{-1}=\frac1{64}\begin{pmatrix}-10&-4\\-4&-8\end{pmatrix}\text{GeV}^{-2}.
\]

Gauss–Legendre quadrature with 64 points per parameter gives the finite parts \(B_0^{(0)}=-0.748077\), \(B_0^{(1)}=-0.262524\), \(B_0^{(2)}=0.289281\), and \(C_0=-0.088722\) GeV⁻². All values below are finite parts; \(B_0\), \(B_1\), \(R\), \(S\) and \(C_{00}\) are dimensionless.

For the bubble with \(D_2\) removed, \(A_0(m_0)=2.386294\) and \(A_0(m_1)=4\) GeV², so

\[
B_1=\frac{2.386294-4+7(0.289281)}{-8}=-0.051408,
\]
\[
B_{00}=\frac{4+0.578562+0.359855}{6}+\frac{5+4/3}{6}=1.878625\ \text{GeV}^2.
\]

The second fraction is the rational term. The other bubbles give \(b_1=0.429500\) and \(V_2^{(1)}=0.272814\) in the same way. At rank one,

\[
R_1=-0.262524+0.748077-0.621054=-0.135501,
\]

and likewise \(R_2=-0.116027\). Multiplying by \(G^{-1}\) gives \(C_1=0.028424\) and \(C_2=0.022972\) GeV⁻². Next,

\[
C_{00}=\tfrac14\left[-0.748077-0.177444-0.198966-0.298639\right]+\tfrac14=-0.105781 .
\]

The rank-two right sides start from \(S_{11}=-0.119610\), \(S_{12}=0.004120\), \(S_{21}=-0.000476\), \(S_{22}=-0.130861\). Subtracting \(2C_{00}\) on the diagonal gives 0.091952 and 0.080701, so

\[
C_{11}=\frac{-10(0.091952)-4(-0.000476)}{64}=-0.014338\ \text{GeV}^{-2},
\]

with \(C_{12}=-0.005688\) and \(C_{22}=-0.010345\) GeV⁻².

At rank three,

\[
C_{001}=\tfrac16[0.318576+0.056847+0.174303]-\tfrac1{18}=0.036066,
\]

and \(C_{002}=0.052735\). The last system gives \(C_{111}=0.008779\), \(C_{112}=0.002320\), \(C_{122}=0.002045\) and \(C_{222}=0.005901\) GeV⁻².

## Never switch off the rational terms

Suppose \(D\) is set to 4 before dividing. Then \(C_{00}\) loses \(\frac14\) and becomes \(-0.355781\). The error spreads: the rank-two right side changes by \(+\frac12\delta_{kj}\), so \(C_{ij}\) shifts by \(\frac12(G^{-1})_{ij}\). Here \(C_{11}\) moves by \(-0.078125\) to \(-0.092463\) GeV⁻², over six times its correct value, although \(C_{11}\) has no divergence.

Vacuum polarization shows the physical cost. For a lepton of mass \(m\), the Dirac trace in the loop is

\[
4\{q^\mu(q+p)^\nu+q^\nu(q+p)^\mu-g^{\mu\nu}[q\cdot(q+p)-m^2]\}.
\]

Since \(q\cdot(q+p)-m^2=\frac12(D_0+D_1-p^2)\), the metric coefficient divided by 4 is

\[
M=2B_{00}-A_0+\tfrac12p^2B_0 .
\]

Now \(\Delta=m^2-x(1-x)p^2\), and \(dI_1/d\Delta=I_2\) up to terms that vanish with \(\epsilon\). Integrating \(2B_{00}=\int dx\,I_1\) by parts with \(x-\frac12\), the boundary terms give \(A_0\) and the rest is \(-\frac12p^2\int(2x-1)^2I_2\). So

\[
M=2p^2\int_0^1dx\,x(1-x)\left[\frac1\epsilon-L\right],
\]

which vanishes as \(p^2\to0\), as required for a massless photon. Dropping the rational term subtracts \(\frac13(2m^2-p^2/3)\), leaving \(-2m^2/3\) in this limit: a spurious photon mass term. For \(m=1\) GeV, \(\mu=2\) GeV and \(p^2=-0.01\) GeV², the finite part of \(M\) changes from \(-0.0046\) to \(-0.6724\) GeV².

Contracting the result with \(p_\mu\) does not expose this error. The contraction involves \(B_{00}+p^2B_{11}\), which the first rank-two bubble equation fixes without reference to \(D\). For a massive lepton, the limit \(p^2\to0\) of \(M\) does.

The same care applies outside the reduction. If the numerator algebra produces a factor \(D\), the product \(DC_{00}\) has finite part \(4C_{00}^{\rm fin}-\frac12\). Poles must be kept until the numerator has been contracted.

## When to switch to direct integration

Each rank requires another solution with \(G\), and \(\det G=4[p_1^2p_2^2-(p_1\cdot p_2)^2]\) vanishes when the momenta are collinear. The parameter integrals remain regular there if \(\Delta>0\), so the difficulty belongs to the reduction.

Let \(g\) be the small eigenvalue of \(G\), with unit eigenvector \(n\). An error \(\delta\) of \(R\) along \(n\) gives \(C_i\) an error \(e_1n_i\), with \(e_1=\delta/g\). At rank two it enters through \(-f_kC_j\) and, via \(C_{00}\), through \(-\frac12\delta_{kj}\sum_if_iC_i\). Projecting on \(n\) and dividing by \(g\), the error is \(e_2n_in_j\). At rank three, \(C_{00l}\) contributes in the same way with weight \(\frac16\) in two terms, each multiplied by 2. This assumes that the bubble coefficients have not already lost digits through division by a small \(p^2\). If also \(|f\cdot n/g|\gg1\), and \((f\cdot n)^2/|f|^2\) is large compared with the ratio of \(|g|\) to the magnitude of the other eigenvalue, itself small, the leading results are as follows. When \(f\cdot n\) nearly vanishes, neglected terms can make the rank-three estimate far too low.

\[
e_2\simeq-\frac32\,\frac{f\cdot n}{g}\,e_1,\qquad
e_3\simeq-\frac53\,\frac{f\cdot n}{g}\,e_2 .
\]

To see this at work, keep the masses and \(p_1\), and set \(p_2=(-1,h)\) GeV. The table gives the largest absolute difference, in GeV⁻², between double-precision reduction and direct 64-by-64-point integration of \(C_i\), \(C_{ij}\) and \(C_{ijl}\).

| \(h\) (GeV) | rank 1 | rank 2 | rank 3 |
|---|---|---|---|
| 2 | 9e-17 | 3e-16 | 1e-15 |
| 0.1 | 1.9e-14 | 1.8e-11 | 1.9e-8 |
| 0.01 | 4.7e-12 | 4.4e-7 | 4.6e-2 |

For small \(h\), \(n\simeq(1,2)/\sqrt5\), \(g\simeq-1.6h^2\) and \(f\simeq(-7,-9)\) GeV², so \(|f\cdot n|\simeq11.2\) GeV². At \(h=0.1\) GeV the ratio \(|f\cdot n/g|\) is about 700. Including the factor \(2/\sqrt5\) for the largest component of \(n\), the predicted growth per rank is about 940 and then 1040. The table gives about 950 and 1060.

In this run the rank-three result at \(h=0.01\) GeV is worthless. For these spacelike momenta \(\Delta\ge1\) GeV², and \(\int_Tx_1^3=\frac1{20}\), so no \(C_{ijl}\) can exceed 0.05 GeV⁻²; the error is nearly as large as this bound. Rank one is still good to about \(5\times10^{-12}\) GeV⁻².

The guidance follows:

- Decide by rank, not by triangle. Estimate \(e_1\) from the accuracy of the scalar inputs and of the momentum invariants in \(G\), multiply by the factors above where their conditions hold, and switch when the estimate exceeds the error you can accept.
- Judge \(g\) against \(f\cdot n\), and also check each bubble for a small \(p^2\), whose lost digits enter the triangle. A fixed threshold on \(\det G\) depends on the units and ignores the masses.
- Where \(\Delta>0\) throughout, switch to the parameter integrals, with a quadrature fine enough to resolve any region of small \(\Delta\). Where \(\Delta\) changes sign, continue them with \(+i0\). Carrying more digits through the scalar inputs, the momentum invariants and the reduction is an alternative only if neither \(\det G\) nor any of \(p_1^2\), \(p_2^2\) and \((p_2-p_1)^2\) is exactly zero.
- Treat bubbles likewise when \(|p^2|\) is small compared with the larger squared mass, since \(B_1\) and \(B_{11}\) are obtained by dividing by \(2p^2\).
- If massless particles give \(C_0\) an infrared pole, the rational constants do not change. As long as \(\Delta\) does not vanish identically, \(C_{00}=\frac12\int_TI_2\) and \(C_{00l}=-\frac12\int_Tx_lI_2\) contain only an integrable logarithm, so their poles remain \(\frac14\) and \(-\frac1{12}\). The right sides equal \((D-2)C_{00}\) and \((D-1)C_{00l}\), so the infrared poles cancel in them; carry those poles through the reduction so that the cancellation takes place.
